# Bruggeman's Permittivity for Mixed Grains and Its Metallic Threshold at One Third, part 1

(Sections cited here and not found follow in the second part.)

## 1. Two arrangements that can be solved at sight

Fill the space between two capacitor plates with two insulators. Their permittivities relative to vacuum are $e_m$ and $e_i$, and their volume fractions are $f$ and $1-f$. What single permittivity $e$ would give the same capacitance? Two arrangements need almost no calculation.

In the first, the materials form flat layers parallel to the plates. There is no free charge between the plates, so the displacement $D$ is the same in every layer. The fields are $D/(\varepsilon_0e_m)$ and $D/(\varepsilon_0e_i)$, and their average over the thickness must equal $D/(\varepsilon_0e)$. Hence

$$\frac1e=\frac f{e_m}+\frac{1-f}{e_i}.$$

In the second, the materials form straight columns running from plate to plate. Every column has the same voltage across the same length, so the field is the same everywhere. The plate charges add in proportion to area:

$$e=f\,e_m+(1-f)\,e_i .$$

Now let the first material become a metal, which in electrostatics means $e_m\to\infty$. The layers give $e=e_i/(1-f)$, which stays finite until the metal fills all the space. The columns give an infinite $e$ for any $f>0$, because a single metal column already joins the plates. The threshold is thus $f=1$ in one arrangement and $f=0$ in the other.

The volume fraction alone therefore cannot fix the permittivity of a mixture, nor the fraction at which it begins to behave as a metal. The shape and arrangement of the parts matter as well. Bruggeman's method supplies the missing information through a simple picture: both materials come as roughly spherical grains, mixed at random, and neither has the privilege of surrounding the other. The threshold that follows from this picture is $f=1/3$.

## 2. What is averaged

The materials are isotropic and linear, with positive permittivities. The mixture is isotropic on average. Its grains are large enough to have a permittivity of their own, yet much smaller than the sample. Fields are static, or vary so slowly that $\mathbf E=-\nabla\phi$ holds across many grains.

Let the plates be normal to $z$, a distance $t$ apart, with voltage $V$ between them. Along any line from plate to plate the integral of $E_z$ is $V$, because the potential is continuous across grain boundaries. The volume average is therefore

$$\langle E_z\rangle=\frac Vt ,$$

whatever the grains do. Similarly, $\nabla\cdot\mathbf D=0$ between the plates. If no flux is lost through the distant sides, the same total flux of $\mathbf D$ crosses every plane parallel to the plates. Its value per unit area is the plate charge per unit area, and so is the volume average $\langle D_z\rangle$. The capacitance is then that of a uniform filling with

$$\langle D\rangle=\varepsilon_0\,e\,\langle E\rangle . \tag{1}$$

This is the definition of the effective permittivity $e$. Finding it requires the average field in each material.

## 3. One sphere in a uniform medium

Place a sphere of radius $R$ and permittivity $e_j$ in an infinite uniform medium of permittivity $e$. Far away the field is $E_0$ along $z$. We need the field inside the sphere.

The applied potential is $-E_0z=-E_0r\cos\theta$, so we try

$$\phi=-E_0\,u(r)\cos\theta .$$

Within each uniform region Laplace's equation becomes

$$u''+\frac2r\,u'-\frac2{r^2}\,u=0 .$$

The last term comes from the angular derivatives, which multiply $\cos\theta$ by $-2/r^2$. Inserting $u=r^p$ gives

$$p(p-1)+2p-2=(p-1)(p+2)=0 ,$$

so $p=1$ or $p=-2$. Inside the sphere the term $r^{-2}$ is excluded, because it diverges at the centre. Outside, the term in $r$ must reproduce the applied field. Therefore

$$u=A_j\,r\quad(r<R),\qquad u=r+c\,\frac{R^3}{r^2}\quad(r>R).$$

Two conditions hold at $r=R$. Continuity of the potential gives

$$A_j=1+c .$$

Continuity of the normal displacement requires $e_j\,u'$ inside to equal $e\,u'$ outside. Since the derivative of $R^3/r^2$ at $r=R$ is $-2$,

$$e_jA_j=e(1-2c).$$

Substituting the first condition into the second:

$$e_j+e_jc=e-2ec\quad\Rightarrow\quad c=-\frac{e_j-e}{e_j+2e}.$$

Define the dipole factor

$$\beta_j=\frac{e_j-e}{e_j+2e}. \tag{2}$$

Then $c=-\beta_j$, and the interior factor is

$$A_j=1-\beta_j=\frac{e_j+2e-e_j+e}{e_j+2e}=\frac{3e}{e_j+2e}. \tag{3}$$

The interior potential is $-E_0A_jz$, so the field inside is uniform, parallel to the applied field and equal to $A_jE_0$.

No other solution exists. The difference $\delta$ of two solutions would have no applied field and would vanish far away. Multiplying $\nabla\cdot(\text{permittivity}\times\nabla\delta)=0$ by $\delta$ and integrating by parts leaves the integral of permittivity times $|\nabla\delta|^2$ equal to zero. With positive permittivities this forces $\delta$ to be constant, and hence zero.

Outside, the sphere adds the potential $+\beta_jE_0R^3\cos\theta/r^2$, which is that of a dipole. For $e_j>e$ the dipole points along the field and the interior field is weaker than $E_0$. For $e_j<e$ the dipole is reversed and the interior field is stronger.

Two extremes will matter later. A metal sphere, $e_j\to\infty$, has $\beta_j=1$ and no interior field. A sphere whose permittivity is negligible beside that of the medium has $\beta_j=-1/2$ and $A_j=3/2$. An interior field can therefore vanish, but with positive permittivities it cannot exceed three halves of the applied field.

## 4. The self-consistent condition

In the real mixture a grain touches other grains, and its surroundings differ from place to place. Bruggeman's approximation replaces those surroundings by a uniform medium that has the unknown permittivity $e$ of the mixture itself. The grain is taken to be a sphere. The same is done for grains of both kinds.

Let the field applied to this medium be $E_0$. The average field over all grains is then

$$\langle E\rangle=\left[fA_m+(1-f)A_i\right]E_0 .$$

Consistency requires this average to be $E_0$, because the medium stands for the mixture. Using $A_j=1-\beta_j$ and the fact that the fractions add to one, we have

$$1-f\beta_m-(1-f)\beta_i=1 ,$$

which is Bruggeman's equation:

$$f\,\frac{e_m-e}{e_m+2e}+(1-f)\,\frac{e_i-e}{e_i+2e}=0 . \tag{4}$$

In words, the dipoles that the grains add to the effective medium cancel on average.

One could have started instead from definition (1). That would require

$$f(e_m-e)A_m+(1-f)(e_i-e)A_i=0 .$$

By (2) and (3), $(e_j-e)A_j=3e\beta_j$. The left side is $3e$ times the left side of (4), so the two requirements are the same. Had they differed, the approximation would have contradicted itself.

Equation (4) is still an approximation. Spheres of one size cannot fill space, and the field around a real grain depends on its neighbours. What the equation does respect is the equal standing of the two materials: exchanging their names together with their fractions leaves it unchanged.

## 5. Solving for the permittivity

Multiply (4) by both denominators, which are positive for positive $e$:

$$f(e_m-e)(e_i+2e)+(1-f)(e_i-e)(e_m+2e)=0 .$$

The two products are

$$(e_m-e)(e_i+2e)=e_me_i+2e_me-e_ie-2e^2,$$

$$(e_i-e)(e_m+2e)=e_me_i+2e_ie-e_me-2e^2 .$$

Weighted by $f$ and $1-f$, the terms $e_me_i$ and $-2e^2$ each appear once. The coefficient of $e\,e_m$ is $2f-(1-f)=3f-1$. That of $e\,e_i$ is $-f+2(1-f)=2-3f$. Thus

$$2e^2-be-e_me_i=0,\qquad b=(3f-1)e_m+(2-3f)e_i . \tag{5}$$

The product of the two roots is $-e_me_i/2$, which is negative. One root is therefore positive and the other negative, and the positive one is

$$e=\frac{b+S}4,\qquad S=\sqrt{b^2+8e_me_i}. \tag{6}$$

When $b$ is negative, this expression subtracts two numbers that may be nearly equal. Multiplying above and below by $S-b$, and using $S^2-b^2=8e_me_i$, gives an equivalent form without that difficulty:

$$e=\frac{2e_me_i}{S-b}. \tag{7}$$

The end points come out correctly. At $f=0$ we have $b=2e_i-e_m$ and $S=2e_i+e_m$, so $e=e_i$. At $f=1$ we have $b=2e_m-e_i$ and $S=2e_m+e_i$, so $e=e_m$. Between them, $e$ lies between the two permittivities. If it were larger than both, each term of (4) would be negative; if it were smaller than both, each would be positive.

For a small fraction $f$, the first term of (4) may be evaluated at $e=e_i$. In the second, to first order, $(e_i-e)/(e_i+2e)\approx(e_i-e)/(3e_i)$. This gives

$$e\approx e_i\left[1+3f\,\frac{e_m-e_i}{e_m+2e_i}\right].$$

This is the response of isolated spheres in the second material, where the approximation is well founded because neighbours are far apart.

## 6. A gate film of mixed oxides

Hafnium silicate can separate into regions rich in HfO2 and regions rich in SiO2. As a model, take a 6 nm film with grains of 2 nm, half of them with permittivity 20 and half with 3.9. These are rough typical permittivities. The voltage is 1 V.

With $f=0.5$, equation (5) gives

$$b=0.5(20)+0.5(3.9)=11.95 .$$

The square root is $S=\sqrt{11.95^2+8(20)(3.9)}=27.69$, and therefore

$$e=\frac{11.95+27.69}4=9.91 .$$

The equivalent oxide thickness (EOT) is the thickness of SiO2 that would give the same capacitance per area:

$$\text{EOT}=6\ \text{nm}\times\frac{3.9}{9.91}=2.36\ \text{nm}.$$

The capacitance is $\varepsilon_0e/t=1.46\ \mu\text{F/cm}^2$.

The mean field is $1\ \text V/6\ \text{nm}=1.67$ MV/cm. Equation (3) gives the factors

$$A_m=\frac{29.73}{39.82}=0.747,\qquad A_i=\frac{29.73}{23.72}=1.253 .$$

Their equally weighted average is 1, as the closure requires. The field is 1.24 MV/cm in the high-permittivity grains and 2.09 MV/cm in the SiO2 grains. The weaker dielectric carries the stronger field.

These are average fields for spherical grains. A less favourable stack has one SiO2 grain in series with two HfO2 grains. With equal displacement in all three, its SiO2 field is

$$\frac{1\ \text V}{2\ \text{nm}+4\ \text{nm}\times3.9/20}=3.60\ \text{MV/cm}.$$

This remains below a rough SiO2 breakdown field of 10 MV/cm. Sharp corners could raise the field further, and this estimate does not include them.

## 7. How far the approximation can be trusted here

At the same composition, flat layers would give a permittivity of 6.53 and straight columns 11.95. The corresponding EOTs at 6 nm are 3.58 nm and 1.96 nm. The arrangement of the grains thus matters far more than the last digits of 9.91.

A direct calculation tests the closure for one particular kind of random arrangement. Cubic grains were placed at random in an 8 by 8 by 8 block, half of each kind, and the block was repeated periodically. The potential was solved on a grid with four steps per grain edge, and the result was averaged over six samples. Placing the potentials at cell centres gave 9.60; placing them at cell corners gave 10.28. The midpoint is 9.94. Bruggeman's 9.91 agrees with it to well within the 7% spread between the two schemes, and no finer agreement should be claimed.

The film, however, is only three grains thick. Solving 3 by 10 by 10 grains between plates gave 10.15 and 10.67 by the two schemes, with a midpoint of 10.41. This is about 5% above the midpoint for the bulk. On a grid twice as fine each scheme moves by 0.15 to 0.2 towards the other, while the midpoints hardly change. Single samples scatter by about 0.1 in the bulk and 0.2 in the film, so the last digit of these averages is not significant. The direction agrees with a simple limit: a film one cubic grain thick consists of straight columns, and its permittivity is 11.95.

Logic transistors use thinner high-permittivity layers, roughly 2 nm, often above an SiO2-like interface layer of roughly half a nanometre. The 6 nm film is therefore thick by that standard. At 2 nm the assumption of many grains across the film fails outright. If the grains became straight columns, the permittivity would be 21% above Bruggeman's value. The interface layer would also add its own thickness, roughly 0.5 nm, to the EOT, since the two layers are in series.

# Second half: the metallic limit and the threshold

## 8. Symbols and results carried over

A mixture contains a fraction $f$ of grains with permittivity $e_m$ and a fraction $1-f$ with permittivity $e_i$. Its effective permittivity is $e$. In Bruggeman's model each grain is a sphere in a uniform medium of permittivity $e$. Its interior field is $A_j$ times the mean field, and its dipole factor is $\beta_j$:

$$A_j=\frac{3e}{e_j+2e}=1-\beta_j,\qquad \beta_j=\frac{e_j-e}{e_j+2e}.$$

The self-consistent condition is $f\beta_m+(1-f)\beta_i=0$. Its positive solution has the two equivalent forms

$$e=\frac{b+S}4=\frac{2e_me_i}{S-b},$$

with $b=(3f-1)e_m+(2-3f)e_i$ and $S=\sqrt{b^2+8e_me_i}$.

## 9. Letting one material become a metal

Keep $f$ and $e_i$ fixed and let $e_m\to\infty$. Dividing $b$ and $S$ by $e_m$ shows what survives:

$$\frac b{e_m}\to3f-1,\qquad \frac S{e_m}\to|3f-1| .$$

The second limit holds because $8e_me_i/e_m^2=8e_i/e_m$ vanishes. The result depends on the sign of $3f-1$.

**Below one third**, $b$ is negative, so we use the second form of the solution. There $(S-b)/e_m\to2(1-3f)$, and

$$e\to\frac{e_i}{1-3f}\qquad(f<1/3). \tag{8}$$

The metal's permittivity has dropped out. The mixture is an insulator with an enhanced permittivity.

**Above one third**, $b$ is positive, and the first form gives

$$\frac e{e_m}\to\frac{3f-1}2\qquad(f>1/3). \tag{9}$$

Now $e$ grows in proportion to $e_m$: the mixture responds as a diluted metal.

**At one third**, the large term in $b$ vanishes and leaves $b=e_i$. Then

$$e=\frac{e_i+\sqrt{e_i^2+8e_me_i}}4\to\sqrt{\frac{e_me_i}2}. \tag{10}$$

This also diverges, but only as the square root of $e_m$.

For $e_i=3.9$, equation (8) gives 5.57 at $f=0.10$, 9.75 at $f=0.20$ and 39.0 at $f=0.30$. The rise is steep because the distance to the threshold appears in the denominator.

With a finite ratio $e_m/e_i$ the transition is rounded. It becomes visible where the two terms under the square root in $S$ are comparable, that is, where $|3f-1|e_m\sim\sqrt{8e_me_i}$. The width is therefore about

$$|f-1/3|\sim\frac13\sqrt{\frac{8e_i}{e_m}} .$$

For the oxide pair with permittivities 20 and 3.9 this estimate is about 0.4, as large as the threshold itself. Such a mixture shows no threshold. A sharp one requires a very large contrast.

Bruggeman's model gives the effective permittivity of a grain mixture and, when one material becomes a metal, a change from insulator to diluted metal at $f=1/3$. It remains to explain why the fraction is one third, to see how far it depends on the model, and to test whether metal grains could serve in a gate film.
